# Appendix: Limits and scaling of the radial-force model for an isovalent impurity

## 1. Model and central result

One impurity replaces one atom of a zinc-blende or diamond crystal. Each bond is a Hookean spring with energy $\tfrac12 k(r-r_0)^2$, counted once, and no other forces act. Host bonds have stiffness $k_h$ and natural length $d_h$, so the pure host is unstrained. The four impurity bonds have stiffness $k_i$ and natural length $d_i$. The twelve second neighbours of the impurity, and all atoms beyond them, are held at their host sites. With the relaxed impurity bond length $d$, define

$$\Delta=d_i-d_h,\qquad u=d-d_h,\qquad \varepsilon=\frac{u}{\Delta}\quad(\Delta\neq0).$$

Thus $\varepsilon=0$ means that the impurity bond keeps the host length, and $\varepsilon=1$ that it reaches its own natural length.

Let $\mathbf n$ be the unit vector from the impurity to one first neighbour, and $\mathbf b_j$ ($j=1,2,3$) the unit vectors from that neighbour to its three second-neighbour partners. The tetrahedral geometry gives $\mathbf n\cdot\mathbf b_j=1/3$ and

$$\sum_{j=1}^{3}\mathbf b_j\mathbf b_j^{T}=\tfrac43\,\mathbf 1-\mathbf n\mathbf n^{T}.$$

To first order in displacements, the stiffness matrix of this neighbour, with the impurity at its site, is therefore

$$\mathbf K=k_i\,\mathbf n\mathbf n^{T}+k_h\left(\tfrac43\,\mathbf 1-\mathbf n\mathbf n^{T}\right).$$

Its radial eigenvalue is $k_i+k_h/3$, and its two transverse eigenvalues are $4k_h/3$. The misfit force $k_i\Delta\,\mathbf n$ is radial, so the neighbour moves radially. An outward step $u$ shortens each of the three back bonds by $u/3$, and the energy per first neighbour is

$$\frac{E}{4}=\tfrac12k_i(u-\Delta)^2+\tfrac16k_hu^2 .$$

Setting the derivative to zero gives

$$\boxed{\;\varepsilon=\frac{1}{1+k_h/(3k_i)}\;}$$

For $k_h=k_i$ this is $3/4$.

The impurity may also be left free. The four radial forces on it cancel, so the symmetric configuration remains stationary. The quadratic energy has no zero mode: zero back-bond strain requires every first neighbour to stay in place, and zero impurity-bond strain then requires the impurity to stay in place. For positive stiffnesses the symmetric solution is thus the unique minimum of the harmonic problem.

## 2. Dimensional analysis

The inputs are two lengths, $d_h$ and $d_i$, and two stiffnesses, $k_h$ and $k_i$. Length and stiffness are independent dimensions, so two dimensionless groups remain:

$$\kappa=\frac{k_h}{k_i},\qquad \eta=\frac{\Delta}{d_h}.$$

Hence $\varepsilon=f(\kappa,\eta)$. The result of Section 1 is the limit $f(\kappa,0)=1/(1+\kappa/3)$, denoted $\varepsilon_0$ below. A third group, $\tau$, enters in Section 5, where the second neighbours are released.

Three scaling rules follow for the harmonic problem:

- Multiplying both stiffnesses by a common factor leaves $\varepsilon_0$ unchanged and multiplies the energy by that factor.
- Multiplying $\Delta$ by a factor $s$ multiplies $u$ by $s$ and the energy by $s^2$.
- Reversing the sign of $\Delta$ reverses $u$ and leaves $\varepsilon_0$ and the energy unchanged.

Inserting the minimum into the energy gives

$$E=2k_i\Delta^2(1-\varepsilon_0)=2\Delta^2\,\frac{k_i\,(k_h/3)}{k_i+k_h/3}.$$

This is the energy of two springs in series, $k_i$ and $k_h/3$, taken four times. The impurity bonds hold the fraction $1-\varepsilon_0$ of it and the back bonds the fraction $\varepsilon_0$. Without relaxation the energy would be $2k_i\Delta^2$, so relaxation removes the fraction $\varepsilon_0$.

## 3. Stiffness ratio

### Small $\kappa$: stiff impurity bonds

$$\varepsilon_0=1-\frac{\kappa}{3}+O(\kappa^2),\qquad E\to\tfrac23k_h\Delta^2\quad(k_h\ \text{fixed}).$$

The impurity bond approaches its natural length, and the soft host sets the energy. The product $(1-\kappa/3)(1+\kappa/3)=1-(\kappa/3)^2$ shows that the two-term expansion falls below $\varepsilon_0$ by the relative amount $(\kappa/3)^2$.

### Large $\kappa$: stiff host

$$\varepsilon_0=\frac3\kappa-\frac9{\kappa^2}+O(\kappa^{-3}),\qquad E\to2k_i\Delta^2\quad(k_i\ \text{fixed}).$$

The impurity bond keeps nearly the host length and holds nearly all the energy. The two-term expansion now falls below $\varepsilon_0$ by the relative amount $(3/\kappa)^2$.

### Crossover

The two stiffnesses in series are equal at $\kappa=3$, where $\varepsilon_0=1/2$. The crossover does not lie at equal bond constants, because three back bonds, each with direction cosine $1/3$, supply a radial stiffness of $3\times(1/3)^2k_h=k_h/3$.

The logarithmic slope is

$$\frac{d\varepsilon_0}{d\ln\kappa}=-\varepsilon_0(1-\varepsilon_0).$$

Its magnitude peaks at the crossover with the value $1/4$; at $\kappa=1$ it is $3/16$. Replacing $\kappa$ by $9/\kappa$ exchanges $\varepsilon_0$ and $1-\varepsilon_0$, so the two regimes mirror each other on a logarithmic scale.

For a relative tolerance of 0.01, the two-term expansions serve for $\kappa$ below 0.300 and above 30.0, respectively. Between these bounds neither two-term expansion meets the tolerance.

| $\kappa$ | $\varepsilon_0$ | $1-\kappa/3$ | $3/\kappa-9/\kappa^2$ |
|---|---|---|---|
| 1/10 | 0.968 | 0.967 | — |
| 3/10 | 0.909 | 0.900 | — |
| 1 | 3/4 | 2/3 | — |
| 3 | 1/2 | 0 | 0 |
| 10 | 0.231 | — | 0.210 |
| 30 | 0.091 | — | 0.090 |

Both expansions vanish at $\kappa=3$, where the closed form gives $1/2$.

## 4. Size mismatch

The harmonic result treats the bond-length changes as linear in the displacement. This section keeps the springs Hookean but uses the full geometry. The four neighbours are constrained to move radially and by equal amounts. With $y=u/d_h$, the back-bond length in units of $d_h$ is

$$L(y)=\sqrt{1-\tfrac23y+y^2}.$$

The equilibrium condition, solved for the mismatch, is

$$\eta=y+3\kappa\left(y-\tfrac13\right)\left(1-\frac1{L(y)}\right),\qquad \varepsilon=\frac y\eta .$$

### Small $|\eta|$

Expansion about $y=0$ gives

$$\eta=\left(1+\frac\kappa3\right)y-\frac{4\kappa}{3}y^2+O(y^3).$$

Inverting the series and using $\kappa=3(1-\varepsilon_0)/\varepsilon_0$ yields

$$\varepsilon=\varepsilon_0+4\varepsilon_0^2(1-\varepsilon_0)\,\eta+O(\eta^2).$$

An oversized impurity therefore has a relaxation parameter slightly above $\varepsilon_0$, and an undersized one has a value slightly below it. The cause is geometric: the sideways part of the back-bond vector does not shrink as the atom moves outward, so the bond shortens by less than $u/3$.

The relative correction is $4\varepsilon_0(1-\varepsilon_0)\eta$. Its magnitude is at most $|\eta|$, reached at $\kappa=3$, and it tends to zero at both ends of the $\kappa$ scale. For equal bond constants it is $3\eta/4$.

### The geometric crossover

At $y=1/3$ the first neighbour lies in the plane of its three second-neighbour partners. The back bonds then exert no radial force, so $\eta=1/3$ and $\varepsilon=1$ for any $\kappa$. The derivative

$$\frac{d\eta}{dy}=1+3\kappa\left(1-\frac{8}{9L^3}\right)$$

is smallest at this point, because $L$ is smallest there. It stays positive for all $y$ if

$$\kappa<\kappa^*=\frac{8+6\sqrt2}{3},$$

which is 5.50. Below $\kappa^*$ each mismatch has a single radial equilibrium. Above $\kappa^*$ the configuration at $y=1/3$ is an energy maximum along the radial path, and a range of mismatches around $1/3$ has two radial minima, one on each side of the plane.

### Large $\eta$

For large $y$ the equilibrium condition becomes $\eta=(1+3\kappa)y-4\kappa+O(1/y)$, so that

$$\varepsilon=\frac{1}{1+3\kappa}+\frac{4\kappa}{(1+3\kappa)\,\eta}+\dots$$

The back bonds are now stretched and nearly parallel to the displacement. Their combined radial stiffness is $3k_h$ instead of $k_h/3$. This limit is a property of the constrained Hookean model. On the negative side the mismatch is bounded, since $d_i>0$ requires $\eta>-1$.

## 5. Release of the second neighbours

The fixed second neighbours can be replaced by tethered ones, again to first order in displacements. Each second neighbour is bonded to one first neighbour of the impurity. Let the rest of the crystal resist its motion along that bond with stiffness $\tau k_h$, and let a force along the bond cause no sideways motion. If the second neighbour moves by $v$ along the back bond, the energy of bond and tether is

$$\tfrac12k_h\left(v-\frac u3\right)^2+\tfrac12\tau k_hv^2 .$$

Minimising over $v$ puts bond and tether in series. The host stiffness $k_h$ is replaced by $k_h\tau/(1+\tau)$, and

$$\varepsilon(\kappa,\tau)=\left[1+\frac{\kappa}{3}\,\frac{\tau}{1+\tau}\right]^{-1}.$$

**Large $\tau$.** The fixed-neighbour result returns, with the leading correction

$$\varepsilon=\varepsilon_0+\frac{\varepsilon_0(1-\varepsilon_0)}{\tau}+O(\tau^{-2}).$$

**Small $\tau$.** The surroundings yield, and $\varepsilon=1-\kappa\tau/3+O(\tau^2)$. The impurity bond reaches its natural length as $\tau\to0$ for any fixed $\kappa$.

**Crossovers.** The series stiffness of the back bond falls to half of $k_h$ at $\tau=1$. The midpoint $\varepsilon=1/2$ lies at $\tau=3/(\kappa-3)$, which exists for $\kappa>3$. For $\kappa\le3$, $\varepsilon$ exceeds $1/2$ at every finite $\tau$.

The stretching model itself fixes $\tau$ if the second neighbours are free and all atoms beyond them are held. The identity of Section 1, applied at a second neighbour, shows that its three outer bonds resist motion along the back bond with stiffness $k_h/3$ and produce no sideways force. Thus $\tau=1/3$ and

$$\varepsilon=\frac{1}{1+\kappa/12}.$$

For equal bond constants this is $12/13$ instead of $3/4$. The value $3/4$ therefore belongs to the boundary condition as much as to the springs.

## 6. Numbers for germanium in silicon

### Stiffness from the bulk modulus

In a uniform dilation of the diamond lattice all bonds change equally. There are two bonds per atom, and the volume per atom is $8d^3/(3\sqrt3)$. The second derivative of the energy with respect to volume gives the bulk modulus of the stretching model,

$$B=\frac{k}{4\sqrt3\,d},\qquad k=4\sqrt3\,B\,d .$$

For a cubic crystal $B=(C_{11}+2C_{12})/3$. The compiled elastic constants, with no temperature stated, are $C_{11}=$ 165.64 GPa and $C_{12}=$ 63.94 GPa for silicon (Oses 2018), and $C_{11}=$ 129 GPa and $C_{12}=$ 48 GPa for germanium (Råsander 2015). They give bulk moduli of 97.8 GPa and 75.0 GPa.

The stretching model cannot match both constants of either crystal. Under a strain along the cube axes with components $e_1,e_2,e_3$, every bond changes by $d(e_1+e_2+e_3)/3$. The energy then depends on the sum of the strains alone, which forces $C_{11}=C_{12}$, whereas the compiled values have $C_{12}<C_{11}$. The springs below are matched to $B$.

### Parameters

The bond lengths are assumed: 2.35 Å for Si–Si and 2.45 Å for Ge–Ge. The Si–Ge bond is assumed to have the arithmetic mean of the two natural lengths and the arithmetic mean of the two stiffnesses. The results are those of this model.

| Quantity | Value |
|---|---|
| $k_h$ (Si–Si) | 159 N/m |
| Ge–Ge stiffness | 127 N/m |
| $k_i$ (Si–Ge) | 143 N/m |
| $\Delta$ | 0.0500 Å |
| $\kappa$ | 1.11 |
| $\eta$ | 0.0213 |

### Results with fixed second neighbours

The relaxation parameter is $\varepsilon_0=$ 0.730. The impurity bond lengthens by 0.0365 Å from the host value to 2.386 Å, and each back bond shortens by 0.0122 Å. The strain energy is 12.1 meV per impurity, compared with 44.7 meV without relaxation.

**Position on the $\kappa$ scale.** The model lies on the stiff-impurity side of the crossover at $\kappa=3$. The expansion $1-\kappa/3$ gives 0.629, which is low by the relative amount 0.137, more than the tolerance used in Section 3.

**Effect of the assumed stiffness.** If $k_i$ is varied from the Ge–Ge value to the Si–Si value, $\varepsilon_0$ rises monotonically from 0.706 to 3/4. The logarithmic slope at the mean stiffness is $-\varepsilon_0(1-\varepsilon_0)=$ −0.197.

**Effect of finite mismatch.** The first-order correction raises the relaxation parameter to 0.742. Numerical solution of the full radial equation gives 0.742, which agrees with the corrected value to within one part in a thousand. Since $\kappa<\kappa^*$, this radial equilibrium is unique.

**Effect of the boundary.** With the second neighbours free and the atoms beyond them held, the relaxation parameter becomes 0.915 and the strain energy falls to 3.79 meV. The large-$\tau$ expansion, taken at $\tau=1/3$, would give 1.32. This exceeds 1, the upper bound of the closed form, so the first-order correction cannot be used there. In this model, releasing one shell changes $\varepsilon$ by more than the finite mismatch does.

## 7. Summary of regimes

| Parameter | Small | Crossover | Large |
|---|---|---|---|
| $\kappa=k_h/k_i$ (at $\eta\to0$, $\tau\to\infty$) | $1-\kappa/3$ | $\kappa=3$ | $3/\kappa-9/\kappa^2$ |
| $\eta=\Delta/d_h$ (at $\tau\to\infty$, radial motion) | $\varepsilon_0+4\varepsilon_0^2(1-\varepsilon_0)\eta$ | $\eta=1/3$ | $(1+4\kappa/\eta)/(1+3\kappa)$ |
| $\tau$ (at $\eta\to0$) | $1-\kappa\tau/3$ | $\tau=1$ | $\varepsilon_0+\varepsilon_0(1-\varepsilon_0)/\tau$ |